## Closed lattice energy of Gaussian and exponential model charges

### Premises and conventions

A localised charge $q$ has the density $q\,n(\mathbf r)$. The shape function $n$ is spherically symmetric and non-negative, and it satisfies

$$\int n(\mathbf r)\,d^3r=1,\qquad \langle r^2\rangle=\int r^2 n(\mathbf r)\,d^3r .$$

The charge sits in a homogeneous, isotropic, linear medium of relative permittivity $\varepsilon$. SI units are used, with the abbreviation

$$K=\frac{q^2}{4\pi\varepsilon_0\varepsilon},$$

which has the dimension of energy times length.

Two situations are compared.

* **Isolated charge.** The potential vanishes at infinity, and the electrostatic energy is $E_{\rm iso}$.
* **Periodic charge.** A copy of the charge sits at every vector $\mathbf R$ of a Bravais lattice with cell volume $\Omega$. A uniform background of density $-q/\Omega$ makes each cell neutral. The potential is periodic and has zero cell average. The energy per cell is $E_{\rm per}$.

In both cases the energy is half the integral of charge density times potential. This is the work of building up the charge in a linear medium. In the periodic case a constant added to the potential would not alter the energy, because the cell is neutral.

Let $v(\mathbf r)$ be the periodic function of zero cell average that obeys

$$-\nabla^2 v(\mathbf r)=4\pi\Big[\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-\frac1\Omega\Big]. \tag{1}$$

It is the scaled potential of a lattice of unit point charges with background. Near the origin $v-1/r$ is smooth, since its Laplacian there is the constant $4\pi/\Omega$. The Madelung constant $\alpha$ is defined by

$$\lim_{r\to0}\Big[v(\mathbf r)-\frac1r\Big]=-\frac{\alpha}{L}, \tag{2}$$

where $L$ is a chosen length of the cell. For a simple cubic lattice $L$ is the cube edge and $\Omega=L^3$.

### Both energies as averages over pair separations

Define the distribution of separations between two points drawn independently from $n$:

$$g(\mathbf t)=\int n(\mathbf r)\,n(\mathbf r+\mathbf t)\,d^3r .$$

It is spherically symmetric and normalised to one. Its second moment is

$$\int t^2 g(\mathbf t)\,d^3t=\langle|\mathbf r_2-\mathbf r_1|^2\rangle=2\langle r^2\rangle, \tag{3}$$

because the cross term $-2\langle\mathbf r_1\rangle\cdot\langle\mathbf r_2\rangle$ vanishes by symmetry.

For the isolated charge, Coulomb's law gives

$$E_{\rm iso}=\frac K2\int\frac{g(t)}{t}\,d^3t . \tag{4}$$

For the periodic charge, superposition gives the potential

$$\phi(\mathbf r)=\frac{q}{4\pi\varepsilon_0\varepsilon}\int n(\mathbf r')\,v(\mathbf r-\mathbf r')\,d^3r' .$$

Its cell average is zero, so the uniform background contributes nothing to the energy integral. The remaining integral over one cell of the periodic density times $\phi$ equals the integral over all space of a single copy times $\phi$, because $\phi$ is periodic. Hence

$$E_{\rm per}=\frac q2\int n(\mathbf r)\phi(\mathbf r)\,d^3r=\frac K2\int g(t)\,v(\mathbf t)\,d^3t . \tag{5}$$

Subtracting (4) from (5),

$$E_{\rm per}-E_{\rm iso}=\frac K2\int g(t)\Big[v(\mathbf t)-\frac1t\Big]d^3t . \tag{6}$$

Since $g$ depends on $t$ alone, $v(\mathbf t)$ may be replaced by its average $\bar v(t)$ over the sphere of radius $t$ about the origin.

### The spherical average of the lattice potential

Let $N(t)$ be the number of lattice points inside the sphere, the origin included. The divergence theorem and (1) give

$$\frac{d\bar v}{dt}=\frac{1}{4\pi t^2}\int_{r<t}\nabla^2v\,d^3r=-\frac{1}{t^2}\Big[N(t)-\frac{4\pi t^3}{3\Omega}\Big].$$

The origin contributes $-1/t^2$, which is the derivative of $1/t$. Therefore

$$\frac{d}{dt}\Big[\bar v(t)-\frac1t\Big]=\frac{4\pi t}{3\Omega}-\frac{N(t)-1}{t^2}.$$

The average $\bar v$ stays continuous when the sphere passes through a lattice point, because a $1/r$ singularity is integrable on a surface. Integration from $t=0$, with the starting value (2), can thus be carried through all radii. Each lattice point at distance $R\neq0$ contributes from $t=R$ onwards, and $\int_R^t dt'/t'^2=1/R-1/t$. The result is

$$\bar v(t)-\frac1t=-\frac\alpha L+\frac{2\pi t^2}{3\Omega}-\sum_{0<R<t}\Big(\frac1R-\frac1t\Big). \tag{7}$$

The three terms come from the lattice of point charges, the background inside the sphere, and the neighbours that the sphere encloses.

### The closed form

Insert (7) into (6). The first term is multiplied by $\int g\,d^3t=1$. The second is evaluated with (3). In the third all summands have one sign, so sum and integral may be exchanged. This gives

$$\boxed{E_{\rm per}-E_{\rm iso}=K\left[-\frac{\alpha}{2L}+\frac{2\pi\langle r^2\rangle}{3\Omega}-\frac12\sum_{\mathbf R\neq0}s(R)\right]} \tag{8}$$

with the overlap function

$$s(R)=\int_R^\infty 4\pi t^2 g(t)\Big(\frac1R-\frac1t\Big)dt\;\ge 0 . \tag{9}$$

In Gaussian units $K=q^2/\varepsilon$, and the first two terms read $-\alpha q^2/(2\varepsilon L)+2\pi q^2\langle r^2\rangle/(3\varepsilon\Omega)$. The overlap term lowers $E_{\rm per}$, since two interpenetrating clouds repel less than two point charges at the same distance.

To evaluate (9), multiply by $R$ and differentiate. The boundary term vanishes, so

$$\frac{d}{dR}\big[R\,s(R)\big]=-4\pi\int_R^\infty t\,g(t)\,dt,\qquad R\,s(R)\to0\ \text{ for } R\to\infty. \tag{10}$$

### Gaussian charge

Take

$$n(r)=\frac{e^{-r^2/2\sigma^2}}{(2\pi\sigma^2)^{3/2}},\qquad \langle r^2\rangle=3\sigma^2 .$$

The second moment is the sum of three Cartesian variances $\sigma^2$. The separation of two independent points has variance $2\sigma^2$ along each axis, so

$$g(t)=\frac{e^{-t^2/4\sigma^2}}{(4\pi\sigma^2)^{3/2}} .$$

The integral needed in (10) is elementary:

$$4\pi\int_R^\infty t\,g(t)\,dt=\frac{8\pi\sigma^2}{(4\pi\sigma^2)^{3/2}}\,e^{-R^2/4\sigma^2}=\frac{e^{-R^2/4\sigma^2}}{\sqrt\pi\,\sigma}. \tag{11}$$

At $R=0$ the left side is the integral in (4), hence

$$E_{\rm iso}=\frac{K}{2\sqrt\pi\,\sigma}. \tag{12}$$

Integrating (10) inward from infinity gives

$$R\,s(R)=\int_R^\infty\frac{e^{-y^2/4\sigma^2}}{\sqrt\pi\,\sigma}\,dy=\operatorname{erfc}\!\Big(\frac{R}{2\sigma}\Big). \tag{13}$$

With these results (8) becomes

$$E_{\rm per}-E_{\rm iso}=K\left[-\frac{\alpha}{2L}+\frac{2\pi\sigma^2}{\Omega}-\frac12\sum_{\mathbf R\ne0}\frac{\operatorname{erfc}(R/2\sigma)}{R}\right]. \tag{14}$$

### Exponential charge

Take

$$n(r)=\frac{e^{-r/\gamma}}{8\pi\gamma^3},\qquad \langle r^2\rangle=\frac{1}{2\gamma^3}\int_0^\infty r^4e^{-r/\gamma}dr=\frac{4!\,\gamma^5}{2\gamma^3}=12\gamma^2 .$$

The pair distribution follows from Fourier transforms, with the convention $f(k)=\int n(\mathbf r)e^{-i\mathbf k\cdot\mathbf r}d^3r$. Start from the Yukawa pair, with $a=\kappa^2>0$:

$$\frac{e^{-\kappa r}}{4\pi r}\;\longleftrightarrow\;\frac{1}{a+k^2}.$$

Apply $-\partial/\partial a=-(2\kappa)^{-1}\partial/\partial\kappa$ to both sides. This yields

$$\frac{e^{-\kappa r}}{8\pi\kappa}\;\longleftrightarrow\;\frac1{(a+k^2)^2}.$$

Setting $\kappa=1/\gamma$ and multiplying by $\kappa^4$ gives the form factor

$$f(k)=\frac{1}{(1+\gamma^2k^2)^2}.$$

Two further steps, with the operators $-\tfrac12\partial/\partial a$ and $-\tfrac13\partial/\partial a$, give

$$\frac{(1+\kappa r)e^{-\kappa r}}{32\pi\kappa^3}\;\longleftrightarrow\;\frac1{(a+k^2)^3},\qquad
\frac{(3+3\kappa r+\kappa^2r^2)e^{-\kappa r}}{192\pi\kappa^5}\;\longleftrightarrow\;\frac1{(a+k^2)^4}.$$

By the convolution theorem the transform of $g$ is $f^2=(1+\gamma^2k^2)^{-4}$. Multiplying the last pair by $\kappa^8$ therefore yields

$$g(t)=\frac{3+3\tau+\tau^2}{192\pi\gamma^3}\,e^{-\tau},\qquad \tau=\frac t\gamma. \tag{15}$$

Now let $x=R/\gamma$. Repeated integration by parts gives

$$4\pi\int_R^\infty t\,g\,dt=\frac{1}{48\gamma}\int_x^\infty(3\tau+3\tau^2+\tau^3)e^{-\tau}d\tau=\frac{x^3+6x^2+15x+15}{48\gamma}\,e^{-x}. \tag{16}$$

Its value at $x=0$ is $5/(16\gamma)$, and (4) gives

$$E_{\rm iso}=\frac{5K}{32\gamma}. \tag{17}$$

A second integration from $x$ to infinity, with $dR=\gamma\,dx$, gives

$$s(R)=\frac{e^{-x}}{R}\Big(1+\frac{11}{16}x+\frac{3}{16}x^2+\frac{1}{48}x^3\Big),\qquad x=\frac R\gamma. \tag{18}$$

The closed lattice energy is then

$$E_{\rm per}-E_{\rm iso}=K\left[-\frac{\alpha}{2L}+\frac{8\pi\gamma^2}{\Omega}-\frac12\sum_{\mathbf R\neq0}s(R)\right]. \tag{19}$$

### Why the overlap sum is exponentially small

Let the cell grow at fixed shape and fixed charge width, and let $d$ be the shortest nonzero lattice distance, which is proportional to $L$.

For the Gaussian, $\operatorname{erfc}(y)\le e^{-y^2}$ for $y\ge0$. Since $R\ge d$,

$$e^{-R^2/4\sigma^2}\le e^{-d^2/8\sigma^2}\,e^{-R^2/8\sigma^2}.$$

For the exponential charge, similarly, $e^{-R/\gamma}\le e^{-d/2\gamma}e^{-R/2\gamma}$. In both cases the second factor still makes the lattice sum converge, even with the cubic polynomial of (18), and that sum stays bounded as $L$ grows. The overlap terms thus fall at least as fast as $e^{-d^2/8\sigma^2}$ and $e^{-d/2\gamma}$, which is faster than any power of $1/L$. The first two terms of (8) contain the complete power-law dependence on cell size for these two models.

If the two charges have equal second moments, then $12\gamma^2=3\sigma^2$, or $\gamma=\sigma/2$. Their finite-size shifts then differ through the overlap sums alone, although (12) and (17) give different isolated energies.

### The Madelung constant from the same result

The Fourier series of $v$ follows from (1):

$$v(\mathbf r)=\frac{4\pi}{\Omega}\sum_{\mathbf G\neq0}\frac{e^{i\mathbf G\cdot\mathbf r}}{G^2},$$

where $\mathbf G$ runs over the reciprocal lattice. Parseval's theorem, applied to (5), gives a second expression for the periodic energy:

$$E_{\rm per}=\frac K2\,\frac{4\pi}{\Omega}\sum_{\mathbf G\neq0}\frac{f(G)^2}{G^2}. \tag{20}$$

For the Gaussian $f(G)^2=e^{-\sigma^2G^2}$. In a simple cubic lattice $\mathbf R=L\mathbf m$ and $\mathbf G=2\pi\mathbf m/L$, with integer vectors $\mathbf m$. Write $p=\sigma/L$, equate (20) to the sum of (12) and (14), and solve for $\alpha$:

$$\alpha=\frac{1}{\sqrt\pi\,p}+4\pi p^2-\sum_{\mathbf m\ne0}\frac{\operatorname{erfc}(m/2p)}{m}-\sum_{\mathbf m\neq0}\frac{e^{-4\pi^2p^2m^2}}{\pi m^2}. \tag{21}$$

The left side does not contain $p$, so any positive $p$ may be used. With $p=1/(2\sqrt\pi)$ the first two terms are 2 and 1, and both sums converge rapidly. The value is $\alpha=$ 2.83730.

### Illustration: a model small hole polaron in MgO

A small hole polaron in MgO is represented by a spherical charge $q=+e$. Electrons and ions are both taken to respond to it linearly, so the static dielectric constant applies. Its compiled room-temperature value is 9.8 (Hong 2013). The rock-salt structure is cubic, which makes the dielectric tensor a scalar, as the derivation requires.

The supercell is a cube of assumed edge $L=$ 12 Å, repeated on a simple cubic lattice. The hole has an assumed Gaussian width $\sigma=$ 1 Å. For comparison, an exponential charge with the same second moment has $\gamma=\sigma/2=$ 0.50 Å.

The common prefactor is

$$K=\frac{e^2}{4\pi\varepsilon_0\varepsilon}=\text{1.469 eV Å}.$$

The terms of (14) and (19), together with (12) and (17), are as follows.

| Energy in meV | Gaussian | Exponential |
|---|---|---|
| $E_{\rm iso}$ | 414.50 | 459.17 |
| $-\alpha K/(2L)$ | -173.71 | -173.71 |
| $2\pi K\langle r^2\rangle/(3\Omega)$ | 5.34 | 5.34 |
| overlap term | −7.9 × 10⁻¹⁵ | −5.7 × 10⁻⁶ |
| $E_{\rm per}$ | 246.13 | 290.81 |

For the Gaussian model the finite-size shift is

$$E_{\rm per}-E_{\rm iso}=\text{-168.37 meV}.$$

The periodic energy lies below the isolated one, so the correction to be added to the periodic energy is 168.37 meV. The size term cancels 3.1 % of the magnitude of the Madelung term. In both models the overlap term is smaller in magnitude than the size term. These energies belong to the model charge with the assumed $L$ and $\sigma$.